# Why growth per cycle can overshoot on a poorly nucleating substrate: a program that tests the result

```python
"""Growth per cycle (GPC) of a film that starts as hemispherical islands.

Result under test: GPC = g*S, with g the coat thickness per cycle and S the
exposed film area per substrate area. S = 2*coverage for isolated islands;
for random nuclei S = 2*u*D(u), D = Dawson function, u = r*sqrt(pi*N),
r = island radius, N = nuclei per area. S rises above 1, then returns to 1.
"""
import numpy as np
from scipy.integrate import quad
from scipy.ndimage import distance_transform_edt
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

rng = np.random.default_rng(7)


def area_random(u):
    return 2 * u * dawsn(u)


def mean_height(distance, r):
    """Mean film height from distances of sample points to nearest nucleus."""
    return np.mean(np.sqrt(np.clip(r**2 - distance**2, 0, None)))


def slope_of_height(distance, r, step):
    return (mean_height(distance, r + step)
            - mean_height(distance, r - step)) / (2 * step)


def exposed_area(nuclei, box, r, points_total=300000):
    """Scatter points on all hemispheres; keep those not buried by others."""
    per_island = points_total // len(nuclei)
    owner = np.repeat(nuclei, per_island, axis=0)
    z = r * rng.random(len(owner))
    rho = np.sqrt(r**2 - z**2)
    angle = 2 * np.pi * rng.random(len(owner))
    foot = owner + np.column_stack((rho * np.cos(angle), rho * np.sin(angle)))
    nearest = cKDTree(nuclei, boxsize=box).query(np.mod(foot, box))[0]
    free = np.mean(nearest > rho - 1e-9)
    return 2 * np.pi * r**2 * len(nuclei) / np.prod(box) * free


# --- Repeated coating of two merged islands keeps them spherical ---
# The pair is symmetric about the line of centres, so one plane suffices.
pixel = 0.002
X, Z = np.meshgrid(np.arange(-1.6, 1.6, pixel), np.arange(0, 1.1, pixel),
                   indexing="ij")
to_centre = np.hypot(np.abs(X) - 0.5, Z)
start = to_centre <= 0.6
film = start.copy()
for _ in range(4):
    film |= distance_transform_edt(~film) * pixel <= 0.05
expected = to_centre <= 0.8
mismatch = np.sum(film ^ expected) / np.sum(expected & ~start)
assert mismatch < 0.03      # pixel size over coat thickness is 0.04

# --- Square array, unit spacing ---
p = (np.arange(1000) + 0.5) / 2000
square_distance = np.hypot(p[:, None], p[None, :])
i, j = np.meshgrid(np.arange(6.0), np.arange(6.0))
square_nuclei = np.column_stack((i.ravel(), j.ravel()))
for x in (0.3, 0.45, 0.55, 0.65):
    formula = 2 * np.pi * x**2 if x < 0.5 else 2 * np.pi * x * (1 - x)
    assert abs(slope_of_height(square_distance, x, 0.01) - formula) < 0.004
    # counting noise of the scattered points is about 0.002
    assert abs(exposed_area(square_nuclei, [6.0, 6.0], x) - formula) < 0.01
tail = slope_of_height(square_distance, 2.0, 0.01)
assert abs(tail - (1 + 1 / (12 * 2.0**2))) < 0.002
assert abs(3 - mean_height(square_distance, 3.0) - 1 / 36) < 0.001

# --- Hexagonal array, unit spacing: greatest area at contact ---
root3 = np.sqrt(3)
i, j = np.meshgrid(np.arange(6.0), np.arange(4.0))
rows = np.column_stack((i.ravel(), root3 * j.ravel()))
hex_nuclei = np.vstack((rows, rows + [0.5, root3 / 2]))
hex_box = [6.0, 4 * root3]
hex_peak = np.pi / root3
hex_areas = [exposed_area(hex_nuclei, hex_box, r) for r in (0.45, 0.5, 0.55)]
assert abs(hex_areas[1] - hex_peak) < 0.01
assert hex_areas[1] > hex_areas[0] and hex_areas[1] > hex_areas[2]

# --- Random nuclei, lengths scaled so that pi*N = 1 and r = u ---
count = 20000
side = np.sqrt(np.pi * count)
random_nuclei = side * rng.random((count, 2))
samples = side * rng.random((400000, 2))
random_distance = cKDTree(random_nuclei, boxsize=[side, side]).query(samples)[0]
largest_gap = 0.0
for u in (0.5, 0.924, 1.5, 2.5):
    from_height = slope_of_height(random_distance, u, 0.03)
    from_area = exposed_area(random_nuclei, [side, side], u)
    largest_gap = max(largest_gap, abs(from_height - area_random(u)),
                      abs(from_area - area_random(u)))
    covered = np.mean(random_distance < u)
    assert abs(covered - (1 - np.exp(-u**2))) < 0.015
    assert abs(u - mean_height(random_distance, u) - dawsn(u)) < 0.015
assert largest_gap < 0.03   # finite number of nuclei and sample points
U = 30.0
balance = quad(lambda v: area_random(v) - 1, 0, U, limit=200)[0]
assert abs(balance + 1 / (2 * U)) < 1e-4

u_cross = brentq(lambda v: area_random(v) - 1, 0.5, 1.4)
u_peak = minimize_scalar(lambda v: -area_random(v), bounds=(1, 2.5),
                         method="bounded", options={"xatol": 1e-8}).x
u_return = brentq(lambda v: area_random(v) - 1.05, u_peak, 10)
S_peak = area_random(u_peak)


# --- Progressive nucleation, lengths scaled so that pi*J/g = 1 ---
# J = nuclei formed per bare area and cycle, R = radius of the oldest islands
def exponent(R, z):
    return R**3 / 3 - z**2 * R + 2 * z**3 / 3


def height_progressive(R):
    return quad(lambda z: 1 - np.exp(-exponent(R, z)), 0, R)[0]


def area_progressive(R):
    return quad(lambda z: (R**2 - z**2) * np.exp(-exponent(R, z)), 0, R)[0]


attempts, R_early, R_late = 60000, 1.8, 2.2
length = np.sqrt(np.pi * attempts / R_late)
sites = length * rng.random((attempts, 2))
born = R_late * rng.random(attempts)
dist, index = cKDTree(sites, boxsize=[length, length]).query(sites, k=40)
assert dist[:, -1].min() > R_late       # every island in reach was listed
buried = np.any(dist < born[:, None] - born[index], axis=1)
sites, born = sites[~buried], born[~buried]
probe = length * rng.random((200000, 2))
dist, index = cKDTree(sites, boxsize=[length, length]).query(probe, k=24)
assert dist[:, -1].min() > R_late
simulated = []
for R in (R_early, R_late):
    h2 = np.clip(R - born[index], 0, None)**2 - dist**2
    simulated.append(np.mean(np.sqrt(np.clip(h2.max(axis=1), 0, None))))
predicted = [height_progressive(R_early), height_progressive(R_late)]
# tens of thousands of islands give a scatter of a few thousandths
assert np.all(np.abs(np.subtract(simulated, predicted)) < 0.015)
slope_sim = (simulated[1] - simulated[0]) / (R_late - R_early)
slope_formula = (predicted[1] - predicted[0]) / (R_late - R_early)
assert abs(slope_sim - slope_formula) < 0.02
R_peak = minimize_scalar(lambda R: -area_progressive(R), bounds=(0.8, 4),
                         method="bounded").x
S_prog = area_progressive(R_peak)
assert S_prog > S_peak and slope_sim > S_peak


# --- Contact angle: area of touching caps on a square array ---
def touching_area(degrees):
    t = np.linspace(0, np.radians(degrees), 20001)
    radius, height = np.sin(t), np.cos(t)
    scale = 0.5 / radius.max()
    strip = np.hypot(np.diff(radius), np.diff(height))
    return scale**2 * np.sum(np.pi * (radius[1:] + radius[:-1]) * strip)


for degrees in (40, 60, 90, 120):
    c = np.cos(np.radians(degrees))
    formula = np.pi / (2 * (1 + c)) if degrees <= 90 else np.pi / 2 * (1 - c)
    assert abs(touching_area(degrees) - formula) < 1e-5
angle_limit = brentq(lambda a: touching_area(a) - 1, 30, 80)
assert abs(np.cos(np.radians(angle_limit)) - (np.pi / 2 - 1)) < 1e-5

# --- Worked example, lengths in nm ---
g, N = 0.05, 0.01
r0, J = 0.5, 1e-4
q = np.sqrt(np.pi * N)


def thickness(r):
    return r - dawsn(q * r) / q


cycles = np.arange(0, 1001)
per_cycle = np.diff(thickness(g * cycles))
assert abs(per_cycle.max() / g - S_peak) < 1e-3
spacing = 1 / np.sqrt(N)
r_half = 1 / np.sqrt(2 * np.pi * N)
scale_prog = (np.pi * J / g)**(-1 / 3)

print(f"steady GPC g = {g:.3f} nm/cycle")
print(f"nucleus density N = {N:.3f} nm^-2 = {N * 1e14:.1e} cm^-2")
print("SQUARE ARRAY")
print(f"spacing = {spacing:.2f} nm")
print(f"S = 1 at r = {r_half:.2f} nm, cycle {r_half / g:.0f}")
print(f"contact at r = {spacing / 2:.2f} nm, cycle {spacing / 2 / g:.0f}")
print(f"coverage at contact = {np.pi / 4:.3f}")
print(f"peak S = {np.pi / 2:.3f}, peak GPC = {g * np.pi / 2:.4f} nm/cycle")
print(f"S at r = spacing/sqrt(2): {2*np.pi*(1-0.5**0.5)*0.5**0.5:.3f}")
print(f"hexagonal array: peak S = {hex_peak:.3f}")
print("RANDOM NUCLEI")
for name, u in (("S = 1 (greatest lag)", u_cross), ("peak", u_peak),
                ("back to S = 1.05", u_return)):
    print(f"{name}: u = {u:.3f}, r = {u / q:.2f} nm, cycle {u / q / g:.0f},"
          f" coverage {1 - np.exp(-u**2):.3f}")
print(f"peak S = {S_peak:.4f}, peak GPC = {g * S_peak:.4f} nm/cycle")
print(f"S/coverage at peak = {S_peak / (1 - np.exp(-u_peak**2)):.3f}")
lag = dawsn(u_cross) / q
print(f"greatest thickness lag = {lag:.2f} nm = {lag / g:.0f} steady cycles")
print("cycle | r (nm) | coverage | S | GPC (nm/cycle) | thickness (nm)")
for n in (25, 50, 100, 150, 200, 300, 600, 1000):
    r = g * n
    S = area_random(q * r)
    print(f"{n:5d} | {r:5.2f} | {1 - np.exp(-(q * r)**2):.3f} | {S:.3f}"
          f" | {g * S:.4f} | {thickness(r):.3f}")
print(f"peak cycle if N is 100 times smaller: {10 * u_peak / q / g:.0f}")
print("NEGLECTED EFFECTS")
print(f"coat/radius g/r at square contact = {100*g/(spacing/2):.1f} %")
print(f"start radius {r0:.1f} nm moves the curve by {r0 / g:.0f} cycles")
print(f"extra precursor uptake at random peak = {100*(S_peak - 1):.1f} %")
print(f"progressive nucleation J = {J:.1e} nm^-2 per cycle:")
print(f"  peak S = {S_prog:.3f} at cycle {R_peak * scale_prog / g:.0f},"
      f" coverage {1 - np.exp(-R_peak**3 / 3):.3f}")
for degrees in (60, 90, 120):
    print(f"contact angle {degrees} deg: S at square contact ="
          f" {touching_area(degrees):.3f}")
print(f"no excess before contact below angle {angle_limit:.1f} deg")
print("CHECKS")
print(f"coating test: misplaced fraction = {mismatch:.4f}")
print(f"random nuclei: largest |S simulated - formula| = {largest_gap:.4f}")
print(f"progressive, mean S near peak: simulated {slope_sim:.3f},"
      f" formula {slope_formula:.3f}")
print("OK")
```

Printed output:

```
steady GPC g = 0.050 nm/cycle
nucleus density N = 0.010 nm^-2 = 1.0e+12 cm^-2
SQUARE ARRAY
spacing = 10.00 nm
S = 1 at r = 3.99 nm, cycle 80
contact at r = 5.00 nm, cycle 100
coverage at contact = 0.785
peak S = 1.571, peak GPC = 0.0785 nm/cycle
S at r = spacing/sqrt(2): 1.301
hexagonal array: peak S = 1.814
RANDOM NUCLEI
S = 1 (greatest lag): u = 0.924, r = 5.21 nm, cycle 104, coverage 0.574
peak: u = 1.502, r = 8.47 nm, cycle 169, coverage 0.895
back to S = 1.05: u = 3.421, r = 19.30 nm, cycle 386, coverage 1.000
peak S = 1.2847, peak GPC = 0.0642 nm/cycle
S/coverage at peak = 1.435
greatest thickness lag = 3.05 nm = 61 steady cycles
cycle | r (nm) | coverage | S | GPC (nm/cycle) | thickness (nm)
   25 |  1.25 | 0.048 | 0.095 | 0.0048 | 0.040
   50 |  2.50 | 0.178 | 0.345 | 0.0173 | 0.303
  100 |  5.00 | 0.544 | 0.958 | 0.0479 | 1.952
  150 |  7.50 | 0.829 | 1.265 | 0.0632 | 4.816
  200 | 10.00 | 0.957 | 1.254 | 0.0627 | 8.005
  300 | 15.00 | 0.999 | 1.097 | 0.0548 | 13.836
  600 | 30.00 | 1.000 | 1.019 | 0.0509 | 29.460
 1000 | 50.00 | 1.000 | 1.006 | 0.0503 | 49.680
peak cycle if N is 100 times smaller: 1695
NEGLECTED EFFECTS
coat/radius g/r at square contact = 1.0 %
start radius 0.5 nm moves the curve by 10 cycles
extra precursor uptake at random peak = 28.5 %
progressive nucleation J = 1.0e-04 nm^-2 per cycle:
  peak S = 1.331 at cycle 209, coverage 0.908
contact angle 60 deg: S at square contact = 1.047
contact angle 90 deg: S at square contact = 1.571
contact angle 120 deg: S at square contact = 2.356
no excess before contact below angle 55.2 deg
CHECKS
coating test: misplaced fraction = 0.0060
random nuclei: largest |S simulated - formula| = 0.0121
progressive, mean S near peak: simulated 1.321, formula 1.319
OK
```
